# Choosing the tolerance for an adaptive Keller–Miksis bubble integration: a program that tests the result

```python
# Result under test: the Keller-Miksis equation for a spherical bubble,
#  (1-V/c) R V' + 1.5 V^2 (1-V/(3c))
#     = (1+V/c) (pL - p0 - pac(t+R/c))/rho + R/(rho c) dpL/dt ,
# integrated with an adaptive Runge-Kutta 5(4) pair, reproduces its linear
# resonance curve and obeys an exact work-energy balance with radiated sound.
# R radius, V wall speed, R0 rest radius, pL liquid pressure at the wall,
# p0 ambient pressure, pac sound pressure at the bubble centre, rho density,
# c sound speed, mu viscosity, sigma surface tension, kappa gas exponent.
# All quantities are in SI units unless a printed label says otherwise.
import math
from fractions import Fraction as Fr
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

P0 = constants.atm
RHO, CL, MU, SIGMA = 998.0, 1480.0, 1.0e-3, 0.072   # rough values for water
PI = math.pi

# ---------- the bubble equation follows from a general spherical wave ----------
t, r, s = sp.symbols("t r s", positive=True)
c_test = sp.Integer(3)
radius = 1 + t**2/5 + sp.sin(t)/4
out_wave = lambda z: sp.sin(z) + z**3/7
in_wave = lambda z: sp.cos(2*z)/3
phi = (out_wave(t - r/c_test) + in_wave(t + r/c_test))/r
speed = sp.diff(radius, t)
head = -sp.diff(phi, t).subs(r, radius) - speed**2/2      # (pL-p0)/rho
mismatch = sp.diff(phi, r).subs(r, radius) - speed        # zero at a real wall
centre = (-2/c_test*sp.diff(in_wave(s), s, 2)).subs(s, t + radius/c_test)
km = ((1 - speed/c_test)*radius*sp.diff(speed, t)
      + sp.Rational(3, 2)*speed**2*(1 - speed/(3*c_test))
      - (1 + speed/c_test)*(head - centre) - radius/c_test*sp.diff(head, t))
identity = km + sp.diff(radius**2*mismatch, t)/radius
for instant in (0.3, 0.7, 1.9):
    assert abs(float(identity.evalf(30, subs={t: instant}))) < 1e-12

# ---------- energy of an outgoing wave outside a sphere (unit rho and c) ----------
pulse = lambda z: math.exp(-z*z)
dpulse = lambda z: -2*z*math.exp(-z*z)
inner, now = 0.7, 0.4
def energy_density(x):
    z = now - x
    u = -pulse(z)/x**2 - dpulse(z)/x
    return 2*PI*x*x*(u*u + (dpulse(z)/x)**2)
direct = quad(energy_density, inner, 15, epsabs=1e-11, limit=200)[0]
closed = (2*PI*pulse(now - inner)**2/inner
          + 4*PI*quad(lambda z: dpulse(z)**2, -14.6, now - inner,
                      epsabs=1e-11, limit=200)[0])
assert abs(direct/closed - 1) < 1e-8

# ---------- embedded Runge-Kutta pair and its order conditions ----------
rows = [[], [Fr(1, 5)], [Fr(3, 40), Fr(9, 40)],
        [Fr(44, 45), Fr(-56, 15), Fr(32, 9)],
        [Fr(19372, 6561), Fr(-25360, 2187), Fr(64448, 6561), Fr(-212, 729)],
        [Fr(9017, 3168), Fr(-355, 33), Fr(46732, 5247), Fr(49, 176),
         Fr(-5103, 18656)],
        [Fr(35, 384), Fr(0), Fr(500, 1113), Fr(125, 192), Fr(-2187, 6784),
         Fr(11, 84)]]
table = [row + [Fr(0)]*(7 - len(row)) for row in rows]
b_high = table[6]
b_low = [Fr(5179, 57600), Fr(0), Fr(7571, 16695), Fr(393, 640),
         Fr(-92097, 339200), Fr(187, 2100), Fr(1, 40)]

def grow(tree):
    yield tuple(sorted(tree + ((),)))
    for i, child in enumerate(tree):
        for new in grow(child):
            yield tuple(sorted(tree[:i] + (new,) + tree[i+1:]))

def size(tree):
    return 1 + sum(size(child) for child in tree)

def density(tree):
    return size(tree)*math.prod(density(child) for child in tree)

def stage_weights(tree):
    below = [stage_weights(child) for child in tree]
    return [math.prod((sum(a*w for a, w in zip(row, ws)) for ws in below),
                      start=Fr(1)) for row in table]

def defect(b, tree):
    return sum(x*w for x, w in zip(b, stage_weights(tree))) - Fr(1, density(tree))

levels = [{()}]
for _ in range(4):
    levels.append({new for tree in levels[-1] for new in grow(tree)})
all_trees = [tree for level in levels for tree in level]
assert all(defect(b_high, tree) == 0 for tree in all_trees)
assert all(defect(b_low, tree) == 0 for level in levels[:4] for tree in level)
assert any(defect(b_low, tree) != 0 for tree in levels[4])

A = np.array([[float(x) for x in row] for row in table])
NODES = [float(sum(row)) for row in table]
ERR = np.array([float(x - y) for x, y in zip(b_high, b_low)])

def integrate(rhs, times, y, tol, scale, h):
    """Return states at the given times, all accepted states, free steps, rejections."""
    y = np.array(y, float)
    K = np.zeros((7, len(y)))
    clock = times[0]
    K[0] = rhs(clock, y)
    output, trace, steps, rejected = [y], [y], [], 0
    for goal in times[1:]:
        while clock < goal:
            last = h >= goal - clock
            trial = goal - clock if last else h
            for i in range(1, 7):
                stage = y + trial*(A[i, :i] @ K[:i])
                K[i] = rhs(clock + NODES[i]*trial, stage)
            error = float(np.max(np.abs(trial*(ERR @ K))/(tol*(scale + np.abs(y)))))
            factor = min(5.0, max(0.2, 0.9*max(error, 1e-12)**-0.2))
            if error <= 1:
                clock = goal if last else clock + trial
                y = stage
                K[0] = K[6]
                trace.append(y)
                if last:
                    h = max(h, trial*factor)
                else:
                    steps.append(trial)
                    h = trial*factor
            else:
                rejected += 1
                h = trial*factor
        output.append(y)
    return np.array(output), np.array(trace), np.array(steps), rejected

# ---------- bubble model; states: R, V, drive work, viscous loss, radiation ----------
class Bubble:
    def __init__(self, R0, kappa, amplitude, frequency):
        self.R0, self.kappa, self.amp = R0, kappa, amplitude
        self.omega = 2*PI*frequency
        self.pg0 = P0 + 2*SIGMA/R0
        self.scale = np.array([R0, R0*2e7] + [4*PI*R0**3*P0]*3)
        self.start = [R0, 0.0, 0.0, 0.0, 0.0]

    def wall_fields(self, time, R, V):
        gas = self.pg0*(self.R0/R)**(3*self.kappa)
        wall = gas - 2*SIGMA/R - 4*MU*V/R
        x = self.omega*R/CL
        p_in = -self.amp*math.sin(self.omega*time)*math.sin(x)/x
        u_in = (-self.amp/(RHO*self.omega)*math.cos(self.omega*time)
                * (x*math.cos(x) - math.sin(x))/(x*R))
        B = (wall - P0 - p_in)/RHO + V*V/2
        return gas, wall, p_in, u_in, B

    def rhs(self, time, y):
        R, V = y[:2].tolist()
        if R <= 0:
            return [math.nan]*5
        gas, wall, p_in, u_in, B = self.wall_fields(time, R, V)
        drive = -self.amp*math.sin(self.omega*(time + R/CL))
        wall_rate = (-3*self.kappa*gas*V + 2*SIGMA*V/R + 4*MU*V*V/R)/R
        accel = (((1 + V/CL)*(wall - P0 - drive) + R/CL*wall_rate)/RHO
                 - 1.5*V*V*(1 - V/(3*CL)))/((1 - V/CL)*R + 4*MU/(RHO*CL))
        area = 4*PI*R*R
        work = -area*V*p_in + area*RHO*u_in*(V*V - B - V*u_in/2)
        return [V, accel, work, 16*PI*MU*R*V*V,
                area*RHO*B*B/CL*(1 - V/(2*CL))]

    def stored(self, time, y):
        R, V = float(y[0]), float(y[1])
        gas, wall, p_in, u_in, B = self.wall_fields(time, R, V)
        near = 2*PI*RHO*R**3*(V - u_in - B/CL)**2
        volume0 = 4*PI*self.R0**3/3
        if self.kappa == 1:
            gas_energy = -3*self.pg0*volume0*math.log(R/self.R0)
        else:
            gas_energy = (self.pg0*volume0*(self.R0/R)**(3*(self.kappa - 1))
                          / (self.kappa - 1))
        return near + gas_energy + 4*PI*SIGMA*R*R + P0*4*PI*R**3/3

    def imbalance(self, times, states):
        held = np.array([self.stored(a, y) for a, y in zip(times, states)])
        net = states[:, 2] - states[:, 3] - states[:, 4]
        loss = (states[-1, 3] + states[-1, 4]) - (states[0, 3] + states[0, 4])
        return float(np.max(np.abs(held - held[0] - net + net[0]))/loss)

# ---------- linear resonance, isothermal 1 micrometre bubble ----------
R0 = 1.0e-6
pg0 = P0 + 2*SIGMA/R0
wk2 = (3*pg0 - 2*SIGMA/R0)/(RHO*R0**2)
inertia = 1 + 4*MU/(RHO*CL*R0)
visc_rate, rad_rate = 4*MU/(RHO*R0**2), R0*wk2/CL
w02 = wk2/inertia
two_beta = (visc_rate + rad_rate)/inertia
f_undamped = math.sqrt(w02)/(2*PI)
f_peak = math.sqrt(w02 - two_beta**2/2)/(2*PI)

def linear_amplitude(f, amp):
    w = 2*PI*f
    return amp/(RHO*R0**2*inertia*math.hypot(w02 - w*w, two_beta*w))

def response(f, amp):
    bubble = Bubble(R0, 1.0, amp, f)
    times = np.concatenate([[0.0], (40 + np.arange(65)/64)/f])
    states = integrate(bubble.rhs, times, bubble.start, 1e-10,
                       bubble.scale, 0.01/f)[0]
    x = states[1:-1, 0]/R0 - 1
    amplitude = abs(2*np.mean(x*np.exp(-2j*PI*f*times[1:-1])))
    return amplitude, states[-1] - states[1]

weak = 50.0
worst_linear = 0.0
for f in (1.0e6, 2.5e6, 3.8e6, 6.0e6):
    worst_linear = max(worst_linear,
                       abs(response(f, weak)[0]/linear_amplitude(f, weak) - 1))
assert worst_linear < 1e-4
search = minimize_scalar(lambda f: -response(f, weak)[0], bounds=(3.0e6, 4.6e6),
                         method="bounded", options={"xatol": 500.0})
assert abs(search.x/f_peak - 1) < 3e-4
assert abs(f_undamped/f_peak - 1) > 3e-3      # the damping shift is resolved
peak_amp, peak_cycle = response(f_peak, weak)
loss_ratio = peak_cycle[4]/peak_cycle[3]
loss_formula = RHO*R0**3*(2*PI*f_peak)**2/(4*MU*CL)
assert abs(loss_ratio/loss_formula - 1) < 1e-3
f_side = 3.3e6
excess = [response(f_side, a)[0]/linear_amplitude(f_side, a) - 1
          for a in (2000.0, 4000.0)]
assert 3.7 < excess[1]/excess[0] < 4.3

# ---------- tolerance study on the strongly driven bubble ----------
f_drive, p_drive = 1.0e6, 120e3
bubble = Bubble(R0, 1.0, p_drive, f_drive)
times = np.linspace(0, 4/f_drive, 17)
reference = solve_ivp(bubble.rhs, (0, times[-1]), bubble.start, method="DOP853",
                      t_eval=times, rtol=1e-12, atol=1e-13*bubble.scale).y.T
study = []
for tol in (1e-6, 1e-8, 1e-10):
    states, trace, steps, rejected = integrate(bubble.rhs, times, bubble.start,
                                               tol, bubble.scale, 1e-9)
    study.append((tol, float(np.max(np.abs(states[:, 0] - reference[:, 0])))/R0,
                  bubble.imbalance(times, states), len(trace) - 1, rejected))
error_slope = math.log10(study[0][1]/study[2][1])/4
balance_slope = math.log10(study[0][2]/study[2][2])/4
assert 0.7 < error_slope < 1.3 and balance_slope > 0.6
assert study[2][1] < 1e-7 and study[2][2] < 1e-7

# ---------- one cycle of the driven bubble after twelve, two gas laws ----------
def driven_cycle(kappa):
    b = Bubble(R0, kappa, p_drive, f_drive)
    ts = np.concatenate([[0.0], (12 + np.linspace(0, 1, 2001))/f_drive])
    ys = integrate(b.rhs, ts, b.start, 1e-9, b.scale, 1e-9)[0]
    ts, ys = ts[1:], ys[1:]
    assert b.imbalance(ts, ys) < 1e-6
    change = b.stored(ts[-1], ys[-1]) - b.stored(ts[0], ys[0])
    return ys, ys[-1] - ys[0], change
cycle, budget, stored_change = driven_cycle(1.0)
cycle_ad, budget_ad, _ = driven_cycle(constants.physical_constants and 1.4)
gas_peak = pg0*(R0/cycle[:, 0].min())**3

# ---------- free collapse of a larger bubble ----------
big = Bubble(10e-6, 1.4, 0.0, 1.0e6)
big_start = [2.5*big.R0, 0.0, 0.0, 0.0, 0.0]
big_times = np.linspace(0, 10e-6, 11)
big_states, big_trace, big_steps, big_rejected = integrate(
    big.rhs, big_times, big_start, 1e-10, big.scale, 1e-9)
big_imbalance = big.imbalance(big_times, big_states)
assert big_imbalance < 1e-7
big_share = big_states[-1, 4]/(big_states[-1, 3] + big_states[-1, 4])
big_ref = solve_ivp(big.rhs, (0, 10e-6), big_start, method="DOP853",
                    rtol=1e-12, atol=1e-13*big.scale).y[:, -1]
assert abs(big_states[-1, 0] - big_ref[0])/big.R0 < 1e-6
big_steps = big_steps[10:]                    # drop the start-up steps

# ---------- effects left out of the model ----------
GAMMA = 1.4
heat_diffusivity = 2.0e-5*P0/pg0              # rough value for air, scaled by pressure
def mean_temperature(z2):
    z = np.sqrt(z2)
    return 1 - 3*(z/np.tanh(z) - 1)/z2
def complex_exponent(f):
    z2 = 2j*PI*f*R0**2/heat_diffusivity
    return 1/(1 - (GAMMA - 1)/GAMMA*mean_temperature(z2))
z2 = 2j*PI*f_peak*R0**2/heat_diffusivity
n = 400
grid = np.arange(1, n)/n
matrix = (np.diag(np.full(n - 1, -2.0*n*n - z2)) + np.diag(np.full(n - 2, n*n), 1)
          + np.diag(np.full(n - 2, n*n), -1))
profile = np.linalg.solve(matrix, -z2*grid)
assert abs(3*np.sum(grid*profile)/n - mean_temperature(z2)) < 1e-4
exponent = complex_exponent(f_peak)
exponent_drive = complex_exponent(f_drive)
thermal_rate = 3*pg0*exponent.imag/(RHO*R0**2*2*PI*f_peak)
thermal_shift = math.sqrt((3*exponent.real*pg0 - 2*SIGMA/R0)/(wk2*RHO*R0**2))

wall_distance = 2.0                           # centre to wafer, in units of R0
charge, place, capacity = 1.0, 0.0, 0.0
for _ in range(60):                           # image series, two equal spheres
    capacity += charge
    gap = 2*wall_distance - place
    charge, place = -charge/gap, 1/gap
wall_estimate = 1/(1 + 1/(2*wall_distance))
assert abs(wall_estimate/capacity - 1) < 0.01
vapour = 2.3e3                                # rough, water at room temperature
gas_diffusion, solubility = 2.0e-9, 0.02      # rough, air in water
dissolve = pg0*R0**2/(3*gas_diffusion*solubility*(pg0 - P0))

# ---------- output ----------
print(f"water: rho {RHO} kg/m3, c {CL} m/s, mu {MU} Pa s, sigma {SIGMA} N/m")
print(f"ambient pressure {P0/1e3:.3f} kPa, rest radius {R0*1e6:.1f} um")
print(f"gas pressure at rest {pg0/1e3:.2f} kPa")
print(f"order conditions checked up to order 5: {len(all_trees)}")
print(f"undamped resonance f0 {f_undamped/1e6:.4f} MHz, inertia factor m {inertia:.5f}")
print(f"viscous damping rate {visc_rate/1e6:.4f} 1/us")
print(f"radiation damping rate {rad_rate/1e6:.4f} 1/us")
print(f"total damping rate 2b {two_beta/1e6:.4f} 1/us")
print(f"peak frequency: formula {f_peak/1e6:.4f} MHz, simulated {search.x/1e6:.4f} MHz")
print(f"peak relative amplitude at {weak:.0f} Pa: formula "
      f"{linear_amplitude(f_peak, weak):.6e}, simulated {peak_amp:.6e}")
print(f"worst relative misfit of response at 1, 2.5, 3.8, 6 MHz {worst_linear:.1e}")
print(f"radiation/viscous loss at peak: formula {loss_formula:.5f}, "
      f"simulated {loss_ratio:.5f}")
print(f"excess over linear response at {f_side/1e6:.1f} MHz: 2 kPa {excess[0]:.3e}, "
      f"4 kPa {excess[1]:.3e}, ratio {excess[1]/excess[0]:.3f}")
print(f"drive {f_drive/1e6:.1f} MHz, amplitude {p_drive/1e3:.0f} kPa, 4 cycles:")
for tol, err, bal, count, rej in study:
    print(f" tol {tol:.0e}: radius error/R0 {err:.2e}, energy imbalance/loss {bal:.2e}, "
          f"steps {count}, rejected {rej}")
print(f"exponent of tolerance: radius error {error_slope:.2f}, imbalance {balance_slope:.2f}")
print("driven cycle number 13, isothermal gas:")
print(f" largest radius {cycle[:,0].max()*1e6:.4f} um, smallest {cycle[:,0].min()*1e6:.4f} um")
print(f" largest wall speed {np.abs(cycle[:,1]).max():.3f} m/s, "
      f"Mach number {np.abs(cycle[:,1]).max()/CL:.5f}")
print(f" peak gas pressure {gas_peak/1e3:.1f} kPa, over rho c^2 {gas_peak/(RHO*CL**2):.2e}")
print(f" drive work {budget[2]*1e15:.4f} fJ, viscous loss {budget[3]*1e15:.4f} fJ")
print(f" radiation loss {budget[4]*1e15:.4f} fJ, stored change {stored_change*1e15:.2e} fJ")
print(f" mean power supplied by the drive {budget[2]*f_drive*1e9:.4f} nW")
print("same cycle, adiabatic gas (exponent 1.4):")
print(f" largest radius {cycle_ad[:,0].max()*1e6:.4f} um, "
      f"smallest {cycle_ad[:,0].min()*1e6:.4f} um, drive work {budget_ad[2]*1e15:.4f} fJ")
print(f"free collapse: rest radius {big.R0*1e6:.0f} um, released at "
      f"{big_start[0]*1e6:.0f} um, exponent {big.kappa}, 10 us, tol 1e-10")
print(f" smallest radius {big_trace[:,0].min()*1e6:.3f} um, "
      f"peak Mach number {np.abs(big_trace[:,1]).max()/CL:.4f}")
print(f" radiation share of loss {big_share:.4f}, imbalance/loss {big_imbalance:.1e}")
print(f" steps {len(big_trace)-1}, rejected {big_rejected}, smallest {big_steps.min()*1e9:.4f} ns, "
      f"largest {big_steps.max()*1e9:.2f} ns")
print(f" equal steps of the smallest size would number {10e-6/big_steps.min():.0f}")
print("left out of the model:")
print(f" gas exponent at peak {exponent.real:.4f} + {exponent.imag:.4f} i, "
      f"at 1 MHz {exponent_drive.real:.4f} + {exponent_drive.imag:.4f} i")
print(f" thermal damping rate at peak {thermal_rate/1e6:.4f} 1/us, "
      f"frequency factor {thermal_shift:.4f}")
print(f" wafer at {wall_distance:.0f} R0: frequency factor, estimate "
      f"{math.sqrt(wall_estimate):.4f}, image series {math.sqrt(capacity):.4f}")
print(f" vapour pressure over gas pressure at rest {vapour/pg0:.4f}")
print(f" dissolution time {dissolve*1e3:.1f} ms, in drive periods {dissolve*f_drive:.0f}")
print("all good")
```

Output:

```
water: rho 998.0 kg/m3, c 1480.0 m/s, mu 0.001 Pa s, sigma 0.072 N/m
ambient pressure 101.325 kPa, rest radius 1.0 um
gas pressure at rest 245.32 kPa
order conditions checked up to order 5: 17
undamped resonance f0 3.8710 MHz, inertia factor m 1.00271
viscous damping rate 4.0080 1/us
radiation damping rate 0.4008 1/us
total damping rate 2b 4.3969 1/us
peak frequency: formula 3.8392 MHz, simulated 3.8392 MHz
peak relative amplitude at 50 Pa: formula 4.691387e-04, simulated 4.691384e-04
worst relative misfit of response at 1, 2.5, 3.8, 6 MHz 1.1e-06
radiation/viscous loss at peak: formula 0.09810, simulated 0.09807
excess over linear response at 3.3 MHz: 2 kPa -5.036e-05, 4 kPa -2.011e-04, ratio 3.993
drive 1.0 MHz, amplitude 120 kPa, 4 cycles:
 tol 1e-06: radius error/R0 4.94e-06, energy imbalance/loss 1.44e-05, steps 290, rejected 72
 tol 1e-08: radius error/R0 7.25e-08, energy imbalance/loss 1.80e-07, steps 683, rejected 65
 tol 1e-10: radius error/R0 5.31e-10, energy imbalance/loss 1.36e-09, steps 1675, rejected 10
exponent of tolerance: radius error 0.99, imbalance 1.01
driven cycle number 13, isothermal gas:
 largest radius 1.5174 um, smallest 0.6468 um
 largest wall speed 10.808 m/s, Mach number 0.00730
 peak gas pressure 906.6 kPa, over rho c^2 4.15e-04
 drive work 787.3107 fJ, viscous loss 707.4155 fJ
 radiation loss 79.8952 fJ, stored change 2.08e-06 fJ
 mean power supplied by the drive 787.3107 nW
same cycle, adiabatic gas (exponent 1.4):
 largest radius 1.2968 um, smallest 0.8459 um, drive work 150.1080 fJ
free collapse: rest radius 10 um, released at 25 um, exponent 1.4, 10 us, tol 1e-10
 smallest radius 2.552 um, peak Mach number 0.0614
 radiation share of loss 0.7777, imbalance/loss 2.1e-09
 steps 687, rejected 11, smallest 0.2775 ns, largest 95.37 ns
 equal steps of the smallest size would number 36034
left out of the model:
 gas exponent at peak 1.0117 + 0.0528 i, at 1 MHz 1.0008 + 0.0144 i
 thermal damping rate at peak 1.6148 1/us, frequency factor 1.0072
 wafer at 2 R0: frequency factor, estimate 0.8944, image series 0.8959
 vapour pressure over gas pressure at rest 0.0094
 dissolution time 14.2 ms, in drive periods 14197
all good
```
